# Work function and field from Gundlach resonances in a vacuum gap: test program

```python
"""
Gundlach resonances in a vacuum gap at constant field.
Result under test: transmission at the tip Fermi level peaks at
    e V_n = phi + s (n - 1/4)^(2/3),  s = C^(1/3) (3 pi F / 2)^(2/3),
so a line fit gives phi (intercept) and F = 2 s^(3/2) / (3 pi sqrt(C)).
Symbols: C = hbar^2/(2m) in eV nm^2; phi = work function (eV), equal for
sample and tip; F = force on the electron (eV/nm) = field in V/nm;
z = height above the sample; V = sample bias (V); energies are measured
from the sample Fermi level; E0 = (C F^2)^(1/3) is the Airy energy.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import airy, ai_zeros

C = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
IMAGE = const.e / (16 * np.pi * const.epsilon_0) * 1e9   # eV nm
KT = const.k * 300 / const.e                           # eV

# Rough typical values for gold, and a rough field of the microscope
phi, lattice, F = 5.3, 0.408, 4.0
fermi = C * (3 * np.pi**2 * 4 / lattice**3) ** (2 / 3)
E0 = (C * F**2) ** (1 / 3)
length = E0 / F
n = np.arange(1, 7)
x = (n - 0.25) ** (2 / 3)
zeros = -ai_zeros(8)[0]
hard = phi + E0 * zeros[:6]


def field_from_slope(s):
    return 2 * s**1.5 / (3 * np.pi * np.sqrt(C))


def fit(abscissa, volts):
    slope, intercept = np.polyfit(abscissa, volts, 1)
    return intercept, field_from_slope(slope), slope


def peaks(v, y):
    i = np.where((y[1:-1] > y[:-2]) & (y[1:-1] > y[2:]))[0] + 1
    a, b, c = y[i - 1], y[i], y[i + 1]
    return v[i] + 0.5 * (v[1] - v[0]) * (a - c) / (a - 2 * b + c)


def transmission_numeric(v, e_fermi, steps=1500):
    """Integrate the Schroedinger equation from sample to tip (RK4)."""
    gap = v / F
    h = gap / steps
    k_sample = np.sqrt((v + e_fermi) / C)
    k_tip = np.sqrt(e_fermi / C)
    psi = np.ones_like(v, dtype=complex)
    der = -1j * k_sample
    for j in range(steps):
        g0 = (phi + F * h * j - v) / C
        g1 = (phi + F * h * (j + 0.5) - v) / C
        g2 = (phi + F * h * (j + 1) - v) / C
        p1, d1 = der, g0 * psi
        p2, d2 = der + h / 2 * d1, g1 * (psi + h / 2 * p1)
        p3, d3 = der + h / 2 * d2, g1 * (psi + h / 2 * p2)
        p4, d4 = der + h * d3, g2 * (psi + h * p3)
        psi = psi + h / 6 * (p1 + 2 * p2 + 2 * p3 + p4)
        der = der + h / 6 * (d1 + 2 * d2 + 2 * d3 + d4)
    incoming = 0.5 * (psi + 1j * der / k_tip)
    return k_sample / (k_tip * np.abs(incoming) ** 2), k_sample


def transmission_airy(u, v, force):
    """Thick-barrier formula; u = energy above the tip Fermi level."""
    e0 = (C * force**2) ** (1 / 3)
    ai, aip, _, _ = airy((phi - v - u) / e0)
    _, _, bi, bip = airy((phi - u) / e0)
    qs2, qt2 = (v + u + fermi) / e0, (u + fermi) / e0
    d = qs2 * ai**2 + aip**2
    return 4 * np.sqrt(qs2 * qt2) / (np.pi**2 * d * (qt2 * bi**2 + bip**2))


def wall_levels(force, image, count):
    """Finite-difference levels above a hard wall at z = 0."""
    points, size = 6000, 6.0
    h = size / (points + 1)
    z = h * np.arange(1, points + 1)
    diagonal = 2 * C / h**2 + force * z - image / z
    off = np.full(points - 1, -C / h**2)
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select='i', select_range=(0, count - 1))


# Hard-wall levels from the definition against Airy zeros and phase rule
triangle = wall_levels(F, 0.0, 6)
slope_true = C ** (1 / 3) * (1.5 * np.pi * F) ** (2 / 3)
assert np.allclose(triangle, E0 * zeros[:6], atol=1e-3)
assert np.allclose(triangle, slope_true * x, rtol=0.01)
assert np.allclose(triangle[2:], slope_true * x[2:], rtol=0.002)

# Scattering through the complete gap, at constant field
v = np.arange(6.1, 13.5, 0.005)
T, k_sample = transmission_numeric(v, fermi)
assert np.allclose(T / transmission_airy(0.0, v, F), 1, atol=1e-4)
V_peak = peaks(v, T)
assert len(V_peak) == 6
assert np.max(np.abs(V_peak - hard)) < 0.01
# Without the factor k_sample the peaks sit at the hard-wall levels,
# whatever the depth of the metal
for depth in (fermi, 2.0):
    T_d, k_d = transmission_numeric(v, depth)
    bare = peaks(v, T_d / k_d)
    assert len(bare) == 6 and np.allclose(bare, hard, atol=5e-4)
shift_formula = E0 / (4 * (phi + fermi) / E0 * (hard + fermi) / E0)
assert np.allclose(V_peak - hard, shift_formula, atol=5e-4)

# Recovery of work function and field
phi_fit, F_fit, slope_fit = fit(x, V_peak)
assert abs(phi_fit - phi) < 0.05 and abs(F_fit / F - 1) < 0.01
phi_n, F_n, _ = fit(n ** (2 / 3), V_peak)
phi_h, F_h, _ = fit((n - 0.5) ** (2 / 3), V_peak)
assert min(abs(phi_n - phi), abs(phi_h - phi)) > 3 * abs(phi_fit - phi)

# Reading error: covariance formula against random sampling
reading = 0.05
design = np.column_stack([x, np.ones(6)])
cov = reading**2 * np.linalg.inv(design.T @ design)
sd_phi = np.sqrt(cov[1, 1])
sd_F = 1.5 * F_fit * np.sqrt(cov[0, 0]) / slope_fit
rng = np.random.default_rng(1)
noisy = V_peak[:, None] + reading * rng.standard_normal((6, 20000))
s_mc, phi_mc = np.polyfit(x, noisy, 1)
assert abs(np.std(phi_mc) / sd_phi - 1) < 0.05
assert abs(np.std(field_from_slope(s_mc)) / sd_F - 1) < 0.05

# Constant gap: the field grows with the bias
gap = hard[0] / F
V_gap = np.array([brentq(lambda b: b - phi - a * (C * (b / gap)**2)**(1 / 3),
                         phi, 100) for a in zeros[:6]])
phi_bad, F_bad, _ = fit(x, V_gap)
phi_gap, inverse_gap, _ = fit((V_gap * (n - 0.25)) ** (2 / 3), V_gap)
assert abs(phi_gap - phi) < 0.05 and abs(inverse_gap * gap - 1) < 0.01
assert abs(phi_bad - phi) > 10 * abs(phi_gap - phi)

# Image force of the sample
rydberg = const.value('Rydberg constant times hc in eV')
assert abs(wall_levels(0.0, IMAGE, 1)[0] + rydberg / 16) < 1e-3
V_image = phi + wall_levels(F, IMAGE, 8)
phi_im, F_im, _ = fit(x, V_image[:6])
x_high = (np.arange(3, 9) - 0.25) ** (2 / 3)
phi_hi, F_hi, _ = fit(x_high, V_image[2:])
assert np.all(V_image[:6] < hard) and phi_im < phi

# Supply of electrons at 300 K; dI/dV at fixed gap along constant field
u = np.linspace(-2.5, 0.5, 401)[None, :]
supply = KT * np.logaddexp(0, -u / KT)


def supply_integral(bias, force):
    t = transmission_airy(u, bias[:, None], force[:, None])
    return np.sum(supply * t, axis=1) * (u[0, 1] - u[0, 0])


vg = np.arange(6.2, 13.6, 0.02)
dv = 0.01
up = supply_integral(vg + dv, F * (vg + dv) / vg)
down = supply_integral(vg - dv, F * (vg - dv) / vg)
found = peaks(vg, (up - down) / (2 * dv))
V_didv = np.array([found[np.argmin(np.abs(found - e))] for e in hard])
assert np.all(np.diff(V_didv) > 0) and np.max(np.abs(V_didv - hard)) < 0.4
phi_di, F_di, _ = fit(x, V_didv)

# Tip barrier exponent without and with image force; size of the current
bare_exp = quad(lambda y: 2 * np.sqrt((phi - F * y) / C), 0, phi / F)[0]
assert abs(bare_exp - 4 * phi**1.5 / (3 * F * np.sqrt(C))) < 1e-5
root = np.sqrt(phi**2 - 4 * F * IMAGE)
y1, y2 = (phi - root) / (2 * F), (phi + root) / (2 * F)
image_exp = quad(lambda y: 2 * np.sqrt(max(phi - F * y - IMAGE / y, 0) / C),
                 y1, y2)[0]
prefactor = const.e**3 * const.m_e / (2 * np.pi**2 * const.hbar**3)
area = 10.0
current = (prefactor * supply_integral(V_peak[:1], np.array([F]))[0]
           * area * 1e-18 * 1e12)


def row(values, digits=3):
    return ' '.join(f'{a:.{digits}f}' for a in values)


print(f'work function, rough input: {phi:.2f} eV')
print(f'lattice constant, rough input: {lattice:.3f} nm')
print(f'free-electron Fermi energy: {fermi:.2f} eV')
print(f'field, input: {F:.2f} V/nm = {10 * F:.1f} MV/cm')
print(f'hbar^2/2m: {C:.5f} eV nm^2')
print(f'Airy energy E0: {E0:.4f} eV')
print(f'Airy length: {length:.4f} nm')
print('Airy zeros a_n, n=1..6:', row(zeros[:6], 4))
print('phase-rule a_n, n=1..6:', row((1.5 * np.pi) ** (2 / 3) * x, 4))
print('(n-1/4)^(2/3), n=1..6:', row(x, 4))
print('hard-wall levels (eV):', row(hard))
print('transmission peaks V_n (V):', row(V_peak))
print('peak minus hard wall (meV):', row(1e3 * (V_peak - hard), 2))
print('same, from formula (meV):', row(1e3 * shift_formula, 2))
print('gap at the peaks (nm):', row(V_peak / F, 2))
i1 = np.argmin(np.abs(v - V_peak[0]))
i2 = np.argmin(np.abs(v - V_peak[1]))
print(f'transmission at peak 1: {T[i1]:.2e}')
print(f'lowest between peaks 1 and 2: {T[i1:i2].min():.2e}')
print(f'true slope s: {slope_true:.4f} eV')
print(f'fitted slope s: {slope_fit:.4f} eV')
print(f'recovered work function: {phi_fit:.3f} eV')
print(f'recovered field: {F_fit:.3f} V/nm = {10 * F_fit:.2f} MV/cm')
print(f'with n: phi {phi_n:.3f} eV, field {F_n:.3f} V/nm')
print(f'with n-1/2: phi {phi_h:.3f} eV, field {F_h:.3f} V/nm')
print(f'reading error per peak: {reading:.2f} V')
print(f'error of phi: {sd_phi:.3f} eV; of field: {sd_F:.3f} V/nm')
print(f'constant gap: {gap:.3f} nm')
print('constant-gap crossings (V):', row(V_gap))
print(f'misread: phi {phi_bad:.3f} eV, field {F_bad:.3f} V/nm')
print(f'new abscissa: phi {phi_gap:.3f} eV, gap {1 / inverse_gap:.3f} nm')
print(f'image constant e^2/(16 pi eps0): {IMAGE:.4f} eV nm')
print('levels with image, n=1..8 (eV):', row(V_image))
print('lowering by image, n=1..6 (eV):', row(hard - V_image[:6]))
print(f'image, fit n=1..6: phi {phi_im:.3f} eV, field {F_im:.3f} V/nm')
print(f'image, fit n=3..8: phi {phi_hi:.3f} eV, field {F_hi:.3f} V/nm')
print(f'image constant divided by gap, peak 1: {IMAGE / (V_peak[0] / F):.3f} eV')
print('dI/dV peaks at 300 K (V):', row(V_didv))
print('dI/dV peak minus hard wall (eV):', row(V_didv - hard))
print(f'dI/dV fit: phi {phi_di:.3f} eV, field {F_di:.3f} V/nm')
print(f'tip barrier exponent, no image: {bare_exp:.2f}')
print(f'tip barrier exponent, with image: {image_exp:.2f}')
print(f'emitting area, chosen: {area:.0f} nm^2')
print(f'current at peak 1, no image: {current:.2e} pA')
print(f'current scaled for tip image: '
      f'{current * np.exp(bare_exp - image_exp):.2e} pA')
print('OK')
```

Output:

```
work function, rough input: 5.30 eV
lattice constant, rough input: 0.408 nm
free-electron Fermi energy: 5.52 eV
field, input: 4.00 V/nm = 40.0 MV/cm
hbar^2/2m: 0.03810 eV nm^2
Airy energy E0: 0.8479 eV
Airy length: 0.2120 nm
Airy zeros a_n, n=1..6: 2.3381 4.0879 5.5206 6.7867 7.9441 9.0227
phase-rule a_n, n=1..6: 2.3203 4.0818 5.5172 6.7845 7.9425 9.0214
(n-1/4)^(2/3), n=1..6: 0.8255 1.4522 1.9629 2.4137 2.8257 3.2096
hard-wall levels (eV): 7.282 8.766 9.981 11.054 12.036 12.950
transmission peaks V_n (V): 7.284 8.767 9.982 11.055 12.037 12.951
peak minus hard wall (meV): 1.10 0.99 0.91 0.85 0.80 0.76
same, from formula (meV): 1.10 0.99 0.91 0.85 0.80 0.76
gap at the peaks (nm): 1.82 2.19 2.50 2.76 3.01 3.24
transmission at peak 1: 4.50e-09
lowest between peaks 1 and 2: 8.11e-10
true slope s: 2.3833 eV
fitted slope s: 2.3779 eV
recovered work function: 5.317 eV
recovered field: 3.986 V/nm = 39.86 MV/cm
with n: phi 4.848 eV, field 4.192 V/nm
with n-1/2: phi 5.803 eV, field 3.755 V/nm
reading error per peak: 0.05 V
error of phi: 0.057 eV; of field: 0.064 V/nm
constant gap: 1.821 nm
constant-gap crossings (V): 7.282 9.413 11.733 14.341 17.286 20.603
misread: phi 1.722 eV, field 14.184 V/nm
new abscissa: phi 5.312 eV, gap 1.823 nm
image constant e^2/(16 pi eps0): 0.3600 eV nm
levels with image, n=1..8 (eV): 5.462 7.675 9.130 10.334 11.400 12.375 13.285 14.143
lowering by image, n=1..6 (eV): 1.821 1.092 0.851 0.721 0.636 0.575
image, fit n=1..6: phi 3.339 eV, field 5.269 V/nm
image, fit n=3..8: phi 4.132 eV, field 4.461 V/nm
image constant divided by gap, peak 1: 0.198 eV
dI/dV peaks at 300 K (V): 7.347 8.828 10.041 11.113 12.094 13.008
dI/dV peak minus hard wall (eV): 0.065 0.062 0.060 0.059 0.058 0.058
dI/dV fit: phi 5.382 eV, field 3.979 V/nm
tip barrier exponent, no image: 20.84
tip barrier exponent, with image: 15.39
emitting area, chosen: 10 nm^2
current at peak 1, no image: 1.06e-01 pA
current scaled for tip image: 2.46e+01 pA
OK
```
